# The band gap of a bilayer from a nearest-neighbour layer chain: test program

```python
"""
Result under test: the gap of a stack of N identical layers,
    gap(N) = gap(1) - 2 T cos(pi/(N+1)),   T = |tau_c| + |tau_v|,
which for the bilayer is gap(2) = gap(1) - T.
tau_c, tau_v : hopping between neighbouring layers in the conduction
               and valence band; w : conduction-valence hopping.
Energies are in eV, with zero at the middle of the monolayer gap.
The gap is found by diagonalizing the full 2N x 2N layer Hamiltonian
and taking the difference of levels N+1 and N (N levels are filled).
"""
import numpy as np
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
GAP_MONO = 2.0
T_SUM = 0.85
TAU_C = -0.35
TAU_V = T_SUM - abs(TAU_C)
W_MIX = 0.10


def neighbour_matrix(n_layers, ring=False):
    links = np.eye(n_layers, k=1) + np.eye(n_layers, k=-1)
    if ring:
        links[0, -1] = links[-1, 0] = 1.0
    return links


def stack_levels(n_layers, tau_c, tau_v, w=0.0, ring=False):
    links = neighbour_matrix(n_layers, ring)
    unit = np.eye(n_layers)
    h_c = 0.5 * GAP_MONO * unit + tau_c * links
    h_v = -0.5 * GAP_MONO * unit + tau_v * links
    return np.linalg.eigvalsh(np.block([[h_c, w * links],
                                        [w * links, h_v]]))


def stack_gap(n_layers, tau_c, tau_v, w=0.0, ring=False):
    levels = stack_levels(n_layers, tau_c, tau_v, w, ring)
    return levels[n_layers] - levels[n_layers - 1]


def formula_gap(n_layers):
    return GAP_MONO - 2 * T_SUM * np.cos(np.pi / (n_layers + 1))


# Bilayer gap: any split of T and any signs of the two hoppings.
for share in (0.0, 0.2, 0.5, 0.9, 1.0):
    for sign_c in (-1, 1):
        for sign_v in (-1, 1):
            tc = sign_c * share * T_SUM
            tv = sign_v * (1 - share) * T_SUM
            assert abs(stack_gap(2, tc, tv) - (GAP_MONO - T_SUM)) < 1e-12
            for n in range(1, 9):
                assert abs(stack_gap(n, tc, tv) - formula_gap(n)) < 1e-12

# The topic's number itself.
gap_bi = stack_gap(2, TAU_C, TAU_V)
assert abs(gap_bi - 1.15) < 1e-12

# A signed sum of the hoppings fails when their signs differ.
gap_signed = GAP_MONO - abs(TAU_C + TAU_V)
assert abs(gap_signed - gap_bi) > 0.1

# Shape of the lowest conduction state in a five-layer stack.
n_test = 5
_, vectors = np.linalg.eigh(TAU_C * neighbour_matrix(n_test))
sine = np.sin(np.pi * np.arange(1, n_test + 1) / (n_test + 1))
sine /= np.linalg.norm(sine)
assert abs(abs(vectors[:, 0] @ sine) - 1) < 1e-12

# Bulk: a closed ring has two neighbours per layer and no surfaces.
gap_bulk = stack_gap(60, TAU_C, TAU_V, ring=True)
assert abs(gap_bulk - (GAP_MONO - 2 * T_SUM)) < 1e-12

# Conduction-valence hopping widens the bilayer gap (tau_c < 0 < tau_v).
for w in (0.02, 0.05, W_MIX, 0.3):
    mixed = stack_gap(2, TAU_C, TAU_V, w)
    assert abs(mixed - np.sqrt((GAP_MONO - T_SUM)**2 + 4 * w**2)) < 1e-12
    assert mixed > gap_bi
gap_mixed = stack_gap(2, TAU_C, TAU_V, W_MIX)

levels = stack_levels(2, TAU_C, TAU_V)
print(f"monolayer gap                      {GAP_MONO:.2f} eV")
print(f"summed hopping T                   {T_SUM:.2f} eV")
print(f"conduction hopping tau_c           {TAU_C:+.2f} eV")
print(f"valence hopping tau_v              {TAU_V:+.2f} eV")
print(f"monolayer conduction edge          {0.5 * GAP_MONO:+.2f} eV")
print(f"monolayer valence edge             {-0.5 * GAP_MONO:+.2f} eV")
print(f"bilayer lower valence level        {levels[0]:+.2f} eV")
print(f"bilayer upper valence level        {levels[1]:+.2f} eV")
print(f"bilayer lower conduction level     {levels[2]:+.2f} eV")
print(f"bilayer upper conduction level     {levels[3]:+.2f} eV")
print(f"bilayer gap                        {gap_bi:.2f} eV")
print(f"bilayer gap, converted             {gap_bi / HARTREE_EV:.5f} hartree")
print(f"wrong gap from signed hopping sum  {gap_signed:.2f} eV")
for n in range(1, 6):
    print(f"gap of stack with {n} layer(s)       "
          f"{stack_gap(n, TAU_C, TAU_V):.3f} eV")
print(f"bulk gap (closed ring)             {gap_bulk:.3f} eV")
print(f"conduction-valence hopping w       {W_MIX:.2f} eV")
print(f"bilayer gap with w                 {gap_mixed:.4f} eV")
print(f"widening of bilayer gap by w       {gap_mixed - gap_bi:.4f} eV")
print("tests ok")
```

Printed output:

```
monolayer gap                      2.00 eV
summed hopping T                   0.85 eV
conduction hopping tau_c           -0.35 eV
valence hopping tau_v              +0.50 eV
monolayer conduction edge          +1.00 eV
monolayer valence edge             -1.00 eV
bilayer lower valence level        -1.50 eV
bilayer upper valence level        -0.50 eV
bilayer lower conduction level     +0.65 eV
bilayer upper conduction level     +1.35 eV
bilayer gap                        1.15 eV
bilayer gap, converted             0.04226 hartree
wrong gap from signed hopping sum  1.85 eV
gap of stack with 1 layer(s)       2.000 eV
gap of stack with 2 layer(s)       1.150 eV
gap of stack with 3 layer(s)       0.798 eV
gap of stack with 4 layer(s)       0.625 eV
gap of stack with 5 layer(s)       0.528 eV
bulk gap (closed ring)             0.300 eV
conduction-valence hopping w       0.10 eV
bilayer gap with w                 1.1673 eV
widening of bilayer gap by w       0.0173 eV
tests ok
```
